# Square-root conductivity of a random two-phase sheet by finite-size extrapolation: a program that tests the result

```python
"""Result under test: a square-lattice sheet whose bonds are g1 or g2 with equal
probability has large-size sheet conductance sqrt(g1*g2).
H[r,c]: horizontal bond conductances; V[r,c]: vertical ones in interior columns.
Left bar is at potential 1, right bar at 0; upper and lower edges are free.
G: conductance between bars; n: horizontal bonds per row; h = g1/g2.
X = ln(G/sqrt(g1*g2)); a power share is a bond's fraction of the total power."""
import numpy as np
from scipy.linalg import solveh_banded
from scipy.optimize import brentq

rng = np.random.default_rng(20517)


def solve(H, V):
    """Return bar-to-bar conductance and all node potentials."""
    rows, w = H.shape[0], H.shape[1] - 1
    diag = H[:, :-1] + H[:, 1:]
    diag[:-1] += V
    diag[1:] += V
    band = np.zeros((w + 1, rows * w))
    band[0] = diag.ravel()
    side = np.zeros((rows, w))
    side[:, :-1] = -H[:, 1:-1]
    band[1] += side.ravel()
    band[w, :(rows - 1) * w] -= V.ravel()
    rhs = np.zeros((rows, w))
    rhs[:, 0] = H[:, 0]
    u = solveh_banded(band, rhs.ravel(), lower=True,
                      check_finite=False).reshape(rows, w)
    G = np.sum(H[:, 0] * (1 - u[:, 0]))
    return G, np.hstack([np.ones((rows, 1)), u, np.zeros((rows, 1))])


def dense_conductance(H, V):
    """Independent solver: bond-by-bond Laplacian and effective resistance."""
    rows, cols = H.shape
    size = rows * (cols - 1) + 2

    def node(r, c):
        if c == 0:
            return 0
        return 1 if c == cols else 2 + r * (cols - 1) + c - 1
    lap = np.zeros((size, size))
    bonds = [(node(r, c), node(r, c + 1), H[r, c])
             for r in range(rows) for c in range(cols)]
    bonds += [(node(r, c + 1), node(r + 1, c + 1), V[r, c])
              for r in range(rows - 1) for c in range(cols - 1)]
    for i, j, g in bonds:
        lap[i, i] += g
        lap[j, j] += g
        lap[i, j] -= g
        lap[j, i] -= g
    inv = np.linalg.pinv(lap)
    return 1 / (inv[0, 0] + inv[1, 1] - 2 * inv[0, 1])


def power_shares(H, V):
    G, U = solve(H, V)
    horizontal = H * (U[:, :-1] - U[:, 1:])**2 / G
    vertical = V * (U[:-1, 1:-1] - U[1:, 1:-1])**2 / G
    return horizontal, vertical


def line_fit(x, y, err):
    A = np.column_stack([np.ones(len(x)), x]) / err[:, None]
    cov = np.linalg.inv(A.T @ A)
    coef = cov @ A.T @ (y / err)
    return coef, np.sqrt(np.diag(cov)), np.sum((y / err - A @ coef)**2)


# Example inputs: rough typical tantalum-film values
thickness_nm, rho_alpha, rho_beta = 100.0, 25.0, 200.0  # nm, microohm cm
R1 = rho_alpha * 1e-6 / (thickness_nm * 1e-7)
R2 = rho_beta * 1e-6 / (thickness_nm * 1e-7)
g1, g2 = 1000 / R1, 1000 / R2
geo, h = np.sqrt(g1 * g2), g1 / g2
R_eff = 1000 / geo


def random_sheet(rows, cols, p=0.5):
    return (np.where(rng.random((rows, cols)) < p, g1, g2),
            np.where(rng.random((rows - 1, cols - 1)) < p, g1, g2))


print(f"film thickness {thickness_nm:.0f} nm")
print(f"alpha, beta resistivity {rho_alpha:.0f}, {rho_beta:.0f} microohm cm")
print(f"alpha, beta sheet conductance {g1:.1f}, {g2:.1f} mS; contrast {h:.1f}")
print(f"alpha, beta sheet resistance {R1:.2f}, {R2:.2f} ohm/sq")
print(f"square-root law {geo:.2f} mS = {R_eff:.3f} ohm/sq")

# Solver, power balance and duality on arbitrary positive conductances
H, V = rng.uniform(0.2, 5, (5, 8)), rng.uniform(0.2, 5, (4, 7))
G = solve(H, V)[0]
assert abs(G / dense_conductance(H, V) - 1) < 1e-10
PH, PV = power_shares(H, V)
assert abs(PH.sum() + PV.sum() - 1) < 1e-11
dual_product = G * dense_conductance(1 / H.T, 1 / V.T)
assert abs(dual_product - 1) < 1e-10
print(f"5 by 8 duality product minus one {dual_product - 1:.1e}")

# Five-bond bridge and its phase-exchanged, transposed partner
H, V = np.array([[g1, g2], [g2, g1]]), np.array([[g1]])
bridge, U = solve(H, V)
partner = solve(g1 * g2 / H.T, g1 * g2 / V.T)[0]
assert abs(bridge * partner / geo**2 - 1) < 1e-12
print(f"bridge node potentials {U[0, 1]:.5f}, {U[1, 1]:.5f} of bar voltage")
print(f"bridge and partner conductance {bridge:.3f}, {partner:.3f} mS")
print(f"bridge-pair geometric mean {np.sqrt(bridge * partner):.3f} mS")

# Every configuration of the two smallest sheets
for n in (2, 3):
    count = n * n + (n - 1)**2
    index = np.arange(2**count)
    bits = (index[:, None] >> np.arange(count)) & 1
    values = np.where(bits == 1, g1, g2)
    X = np.array([np.log(solve(v[:n * n].reshape(n, n),
                               v[n * n:].reshape(n - 1, n - 1))[0] / geo)
                  for v in values])
    assert abs(X.mean()) < 1e-11
    assert np.allclose(np.sort(X), -np.sort(-X)[::-1][::-1][::-1] * 1.0)
    assert np.allclose(np.sort(X), np.sort(-X), atol=1e-10)
    assert abs(np.exp(X).mean() - np.cosh(X).mean()) < 1e-10
    print(f"n={n}: {len(X)} sheets, geometric mean {geo*np.exp(X.mean()):.3f}"
          f" mS, arithmetic mean {geo*np.exp(X).mean():.3f} mS")
high = bits.sum(axis=1)
mean_at = [np.sum(p**high * (1 - p)**(count - high) * X) for p in (0.3, 0.7)]
assert abs(sum(mean_at)) < 1e-10 and abs(mean_at[0]) > 0.1
flip_sum = sum(np.mean((X[index ^ (1 << b)] - X)**2) for b in range(count))
assert X.var() <= flip_sum / 4
print(f"n=3 mean X at alpha fraction 0.3, 0.7: "
      f"{mean_at[0]:.5f}, {mean_at[1]:.5f}")
print(f"n=3 variance of X {X.var():.5f}; flip bound {flip_sum / 4:.5f}")

# Sensitivity to each bond, finite flips, and ranges on surrounding rings
H, V = random_sheet(6, 6)
base = solve(H, V)[0]
shares = power_shares(H, V)
for kind, array in enumerate((H, V)):
    for place in np.ndindex(array.shape):
        old = array[place]
        array[place] = old * np.exp(1e-4)
        up = solve(H, V)[0]
        array[place] = old * np.exp(-1e-4)
        down = solve(H, V)[0]
        assert abs(np.log(up / down) / 2e-4 - shares[kind][place]) < 1e-7
        array[place] = g1 * g2 / old
        change = abs(np.log(solve(H, V)[0] / base))
        assert change <= h**2 * np.log(h) * shares[kind][place] + 1e-11
        array[place] = old
H, V = random_sheet(16, 16)
U = solve(H, V)[1]
rr, cc = np.indices(U.shape)
for r, c in np.ndindex(U.shape):
    drop = max(abs(U[r, c] - U[r, c + 1]) if c < 16 else 0,
               abs(U[r, c] - U[r + 1, c]) if r < 15 else 0)
    distance = np.maximum(abs(rr - r), abs(cc - c))
    for radius in range(1, 8):
        assert np.ptp(U[distance == radius]) >= drop - 1e-11

# Extrapolation of independently sampled self-dual sheets
sizes = np.array([6, 8, 12, 16, 24, 32])
means, errors, variances = [], [], []
for n, samples in zip(sizes, (5000, 5000, 4000, 3000, 1500, 800)):
    ratio = np.array([solve(*random_sheet(n, n))[0] / geo
                      for _ in range(samples)])
    means.append(ratio.mean())
    errors.append(ratio.std(ddof=1) / np.sqrt(samples))
    variances.append(np.log(ratio).var(ddof=1))
    print(f"n={n}: {samples} sheets, mean G/root {means[-1]:.5f} +/- "
          f"{errors[-1]:.5f}, var X {variances[-1]:.6f}")
coef, err, chi2 = line_fit(1 / sizes**2, np.array(means), np.array(errors))
power = np.polyfit(np.log(sizes), np.log(variances), 1)[0]
assert abs(coef[0] - 1) < 4 * err[0] and err[0] < 0.003
assert coef[1] > 4 * err[1] and chi2 < 20
assert abs(power + 2) < 0.2
print(f"square fit: intercept {coef[0]:.5f} +/- {err[0]:.5f}, "
      f"1/n^2 slope {coef[1]:.3f} +/- {err[1]:.3f}")
print(f"square fit chi-squared {chi2:.2f} for {len(sizes)-2} degrees")
print(f"extrapolated conductance {geo*coef[0]:.2f} +/- {geo*err[0]:.2f} mS")
print(f"power of n in var X {power:.3f}")

# Wide sheets: no finite-size symmetry fixes their mean
wide_sizes = np.array([8, 12, 16, 24, 32])
means, errors = [], []
for n, samples in zip(wide_sizes, (2500, 2000, 1500, 800, 500)):
    logs = np.array([np.log(solve(*random_sheet(2*n, n))[0] / (2*geo))
                     for _ in range(samples)])
    means.append(logs.mean())
    errors.append(logs.std(ddof=1) / np.sqrt(samples))
    print(f"wide n={n}: {samples} sheets, mean log ratio "
          f"{means[-1]:.5f} +/- {errors[-1]:.5f}")
coef, err, chi2 = line_fit(1 / wide_sizes, np.array(means), np.array(errors))
assert abs(coef[0]) < 4 * err[0] and err[0] < 0.006 and chi2 < 20
print(f"wide fit: intercept {coef[0]:.5f} +/- {err[0]:.5f}, "
      f"1/n slope {coef[1]:.4f} +/- {err[1]:.4f}")
print(f"wide fit chi-squared {chi2:.2f} for {len(wide_sizes)-2} degrees")


def pixel_log(pixels, split):
    """Log ratio for a pixel sheet with split by split nodes per pixel."""
    s = np.repeat(np.repeat(pixels, split, axis=0), split, axis=1)
    inner = 2 * s[:, :-1] * s[:, 1:] / (s[:, :-1] + s[:, 1:])
    Hp = np.hstack([2 * s[:, :1], inner, 2 * s[:, -1:]])
    Vp = 2 * s[:-1] * s[1:] / (s[:-1] + s[1:])
    return np.log(solve(Hp, Vp)[0] / geo)


# Each pixel pair has zero mean log ratio in the continuum
pixel_sets = [np.where(rng.random((8, 8)) < 0.5, g1, g2) for _ in range(40)]
bias = []
for split in (1, 2, 4, 8):
    bias.append(np.mean([(pixel_log(s, split)
                          + pixel_log(g1 * g2 / s.T, split)) / 2
                         for s in pixel_sets]))
    print(f"8 by 8 pixels, {split} nodes per side: log bias {bias[-1]:.4f}")
large = [np.where(rng.random((40, 40)) < 0.5, g1, g2) for _ in range(40)]
large_bias = np.mean([(pixel_log(s, 1) + pixel_log(g1 * g2 / s.T, 1)) / 2
                      for s in large])
d1, d2 = bias[2] - bias[1], bias[3] - bias[2]
pixel_limit = bias[3] - d2**2 / (d2 - d1)
assert np.all(np.diff(np.abs(bias)) < 0) and large_bias < -0.1
assert abs(pixel_limit) < 0.02
print(f"40 by 40 pixels, 1 node per side: log bias {large_bias:.4f}")
print(f"subdivision-extrapolated log bias {pixel_limit:.4f}")

# Pad scatter and sensitivity to phase fraction
spacing_um, pad_um = 0.5, 20.0
n_pad = round(pad_um / spacing_um)
pads = np.array([np.log(solve(*random_sheet(n_pad, n_pad))[0])
                 for _ in range(300)])
slopes = []
for _ in range(300):
    a, b = rng.random((24, 24)), rng.random((23, 23))
    logs = [np.log(solve(np.where(a < p, g1, g2),
                         np.where(b < p, g1, g2))[0]) for p in (0.45, 0.55)]
    slopes.append((logs[1] - logs[0]) / 0.1)
slope = np.mean(slopes)


def medium_2d(p):
    return brentq(lambda s: p * (g1 - s) / (g1 + s)
                  + (1 - p) * (g2 - s) / (g2 + s), g2, g1)


medium_slope = np.log(medium_2d(0.501) / medium_2d(0.499)) / 0.002
assert abs(medium_slope / ((h - 1) / np.sqrt(h)) - 1) < 1e-4
assert abs(slope / medium_slope - 1) < 0.15
print(f"bond spacing {spacing_um} um, pad side {pad_um:.0f} um, n={n_pad}")
print(f"pad-to-pad scatter {100 * pads.std(ddof=1):.2f} %")
print(f"d ln G/d fraction: network {slope:.3f}, medium {medium_slope:.3f}")

# Neglected effects as percent changes of the reading
layered = 2 / (1 / R1 + 1 / R2)
medium_3d = brentq(lambda s: (g1 - s) / (g1 + 2*s)
                   + (g2 - s) / (g2 + 2*s), g2, g1)
fraction_error = 0.02
contact_rho = 1.0  # ohm um^2, rough
transfer_um = np.sqrt(contact_rho / R_eff)
contact_ohm = np.sqrt(contact_rho * R_eff) / pad_um
step, ladder = transfer_um / 2000, 0.0
for _ in range(20000):
    ladder += pad_um * step / contact_rho
    ladder = 1 / (1 / ladder + R_eff * step / pad_um)
assert abs(1 / ladder / contact_ohm - 1) < 2e-3
tcr_alpha, tcr_beta, heating = 1000e-6, -150e-6, 60.0  # rough, 1/K and K
hot = np.sqrt(R1*(1 + tcr_alpha*heating) * R2*(1 + tcr_beta*heating))
boundary_rho = 1e-3  # ohm um^2, rough
boundary = boundary_rho / (R_eff * thickness_nm * 1e-3 * spacing_um)
effects = {
    "stacked phases": 100 * (layered / R_eff - 1),
    "3D mixing (effective medium)": 100 * (geo / medium_3d - 1),
    "alpha fraction +0.02": 100 * (np.exp(-slope * fraction_error) - 1),
    "two contacts": 100 * 2 * contact_ohm / R_eff,
    "heating by 60 K": 100 * (hot / R_eff - 1),
    "one phase boundary per spacing": 100 * boundary}
assert max(effects, key=lambda key: abs(effects[key])) == "stacked phases"
print(f"stacked-film resistance {layered:.3f} ohm/sq")
print(f"contact resistivity {contact_rho:.1f} ohm um^2, "
      f"transfer length {transfer_um:.3f} um")
print(f"resistance of each contact {contact_ohm:.4f} ohm")
print(f"alpha, beta temperature coefficients {tcr_alpha*1e6:.0f}, "
      f"{tcr_beta*1e6:.0f} ppm/K")
print(f"phase-boundary resistivity {boundary_rho:.3f} ohm um^2")
for name, percent in effects.items():
    print(f"resistance change, {name}: {percent:+.2f} %")
print("every check passed")
```

Running it gives:

```
film thickness 100 nm
alpha, beta resistivity 25, 200 microohm cm
alpha, beta sheet conductance 400.0, 50.0 mS; contrast 8.0
alpha, beta sheet resistance 2.50, 20.00 ohm/sq
square-root law 141.42 mS = 7.071 ohm/sq
5 by 8 duality product minus one -3.0e-15
bridge node potentials 0.64000, 0.36000 of bar voltage
bridge and partner conductance 176.000, 113.636 mS
bridge-pair geometric mean 141.421 mS
n=2: 32 sheets, geometric mean 141.421 mS, arithmetic mean 169.777 mS
n=3: 8192 sheets, geometric mean 141.421 mS, arithmetic mean 154.183 mS
n=3 mean X at alpha fraction 0.3, 0.7: -0.46848, 0.46848
n=3 variance of X 0.17510; flip bound 0.21716
n=6: 5000 sheets, mean G/root 1.02247 +/- 0.00297, var X 0.041631
n=8: 5000 sheets, mean G/root 1.01317 +/- 0.00220, var X 0.023431
n=12: 4000 sheets, mean G/root 1.00574 +/- 0.00159, var X 0.009908
n=16: 3000 sheets, mean G/root 1.00510 +/- 0.00140, var X 0.005726
n=24: 1500 sheets, mean G/root 1.00119 +/- 0.00128, var X 0.002438
n=32: 800 sheets, mean G/root 1.00031 +/- 0.00136, var X 0.001476
square fit: intercept 1.00024 +/- 0.00084, 1/n^2 slope 0.823 +/- 0.100
square fit chi-squared 1.88 for 4 degrees
extrapolated conductance 141.46 +/- 0.12 mS
power of n in var X -2.012
wide n=8: 2500 sheets, mean log ratio 0.02934 +/- 0.00211
wide n=12: 2000 sheets, mean log ratio 0.01486 +/- 0.00157
wide n=16: 1500 sheets, mean log ratio 0.01464 +/- 0.00131
wide n=24: 800 sheets, mean log ratio 0.00981 +/- 0.00127
wide n=32: 500 sheets, mean log ratio 0.00604 +/- 0.00121
wide fit: intercept -0.00035 +/- 0.00145, 1/n slope 0.2216 +/- 0.0227
wide fit chi-squared 6.68 for 3 degrees
8 by 8 pixels, 1 nodes per side: log bias -0.1452
8 by 8 pixels, 2 nodes per side: log bias -0.0757
8 by 8 pixels, 4 nodes per side: log bias -0.0380
8 by 8 pixels, 8 nodes per side: log bias -0.0193
40 by 40 pixels, 1 node per side: log bias -0.1634
subdivision-extrapolated log bias -0.0007
bond spacing 0.5 um, pad side 20 um, n=40
pad-to-pad scatter 3.02 %
d ln G/d fraction: network 2.446, medium 2.475
stacked-film resistance 4.444 ohm/sq
contact resistivity 1.0 ohm um^2, transfer length 0.376 um
resistance of each contact 0.1330 ohm
alpha, beta temperature coefficients 1000, -150 ppm/K
phase-boundary resistivity 0.001 ohm um^2
resistance change, stacked phases: -37.15 %
resistance change, 3D mixing (effective medium): -17.29 %
resistance change, alpha fraction +0.02: -4.77 %
resistance change, two contacts: +3.76 %
resistance change, heating by 60 K: +2.49 %
resistance change, one phase boundary per spacing: +0.28 %
every check passed
```
